# Correcting double-integrated spin counts for a finite sweep range

## Result

An electron spin resonance spectrometer whose field modulation is small compared with the linewidth records a signal proportional to the derivative of the absorption. Two successive integrations over the magnetic field \(B\) give the absorption area, which is proportional to the number of spins. Take a Lorentzian line whose absorption has half-width at half maximum \(\Gamma\), centred in a sweep from \(-W\) to \(+W\), and let \(r=W/\Gamma\). If the first integral starts from zero at the edge of the sweep, the double integral returns the fraction

\[
F(r)=\frac{2}{\pi}\left[\arctan r-\frac{r}{1+r^2}\right]
\tag{1}
\]

of the true area. At \(r=10\) this is 0.8735, a loss of 12.6%. The absorption lying outside the sweep accounts for 6.3%, about half of the loss. Dividing the double integral by \(F\) restores the area, provided that the line is Lorentzian, any constant offset has been removed and the baseline does not drift during the sweep.

"Half-width" must be read as stated. A sweep of \(\pm10\) peak-to-peak widths of the derivative loses 11.0%, and one of \(\pm10\) half peak-to-peak widths loses 21.6%.

## Derivation of the loss

Measure \(B\) from the middle of the sweep. The absorption of unit area and its derivative are

\[
L(B)=\frac{1}{\pi}\frac{\Gamma}{B^2+\Gamma^2},\qquad
L'(B)=-\frac{2\Gamma B}{\pi(B^2+\Gamma^2)^2}.
\]

The first integral, started from zero at \(-W\), is

\[
\int_{-W}^{B}L'(B')\,dB'=L(B)-L(-W)=L(B)-L(W).
\]

The true absorption at the edge is \(L(W)\), not zero. Starting from zero therefore lowers the whole curve by \(L(W)\). The second integral is

\[
\int_{-W}^{W}[L(B)-L(W)]\,dB
=\frac{2}{\pi}\arctan\frac{W}{\Gamma}-2W\,L(W).
\]

Since \(2W L(W)=(2/\pi)\,W\Gamma/(W^2+\Gamma^2)=(2/\pi)\,r/(1+r^2)\), this is equation (1).

For the loss, use \(\arctan r=\pi/2-\arctan(1/r)\), valid for \(r>0\):

\[
1-F=\underbrace{\frac{2}{\pi}\arctan\frac1r}_{\text{outer tails}}
+\underbrace{\frac{2}{\pi}\frac{r}{1+r^2}}_{\text{rectangle}} .
\]

The first term is the area outside the sweep. The second is the rectangle of height \(L(W)\) and width \(2W\) removed from under the line. At \(r=10\) they are 6.345% and 6.303%.

For a wide sweep, \(\arctan(1/r)=1/r-1/(3r^3)+\dots\) and \(r/(1+r^2)=1/r-1/r^3+\dots\), so

\[
1-F=\frac{2}{\pi}\left[\frac{2}{r}-\frac{4}{3r^3}+\dots\right]
=\frac{4}{\pi r}\left[1-\frac{2}{3r^2}+\dots\right].
\tag{2}
\]

The tails alone give \(2/(\pi r)\) to leading order. The factor of two is thus a wide-sweep limit; at \(r=10\) the ratio is 1.993.

The factor belongs to the Lorentzian tail. If the absorption falls as \(CB^{-p}\) with \(p>1\), then

\[
\text{tails}=2\int_W^\infty CB^{-p}\,dB=\frac{2CW^{1-p}}{p-1},\qquad
\text{rectangle}=2W\,CW^{-p}=2CW^{1-p}.
\]

Their ratio, rectangle to tails, is \(p-1\). It equals one for \(p=2\). For \(p=4\) the rectangle is three times the tails, and the total loss is four times the naive estimate.

In the opposite limit, \(r\ll1\), the expansions \(\arctan r=r-r^3/3+\dots\) and \(r/(1+r^2)=r-r^3+\dots\) give \(F\simeq 4r^3/(3\pi)\). The sweep then sees only the rounded top of the line, and the correction becomes large and very sensitive to the width.

## Offset and displaced lines

Let \(y(B)\) be the recorded derivative. Exchanging the order of integration turns the double integral into a single one, because the value at \(B'\) contributes to the first integral at every later field, over a length \(W-B'\):

\[
D_0=\int_{-W}^{W}dB\int_{-W}^{B}y(B')\,dB'
=\int_{-W}^{W}(W-B)\,y(B)\,dB .
\]

A constant offset \(b\) in \(y\) adds \(2bW^2\) to \(D_0\). To remove it, subtract the mean \(\bar y=(1/2W)\int_{-W}^{W} y\,dB\) before integrating. This subtracts \(2W^2\bar y=W\int_{-W}^{W} y\,dB\) from \(D_0\), leaving

\[
D=-\int_{-W}^{W}B\,y(B)\,dB .
\tag{3}
\]

A constant contributes nothing to (3), since \(B\) is odd over the sweep. For a centred line \(\bar y\) vanishes without the offset, so equation (1) still applies.

If the line is centred at \(d\), put \(y=L'(B-d)\) in (3) and integrate by parts:

\[
D=-W\,[L(W-d)+L(W+d)]+\int_{-W}^{W}L(B-d)\,dB .
\]

With \(u=(W-d)/\Gamma\) and \(v=(W+d)/\Gamma\), we have \(W/\Gamma=(u+v)/2\), \(L(W-d)=1/[\pi\Gamma(1+u^2)]\), and likewise for \(v\). The kept fraction is therefore

\[
F(u,v)=\frac1\pi\left\{\arctan u+\arctan v
-\frac{u+v}{2}\left[\frac1{1+u^2}+\frac1{1+v^2}\right]\right\}.
\tag{4}
\]

Setting \(u=v=r\) recovers (1).

## Algorithm

The width must come from the spectrum itself. The extrema of \(L'\) satisfy

\[
\frac{d}{dB}\frac{B}{(B^2+\Gamma^2)^2}=0
\;\Rightarrow\; B^2+\Gamma^2-4B^2=0
\;\Rightarrow\; B=\pm\frac{\Gamma}{\sqrt3}.
\]

The peak-to-peak width is therefore \(\Delta B_{pp}=2\Gamma/\sqrt3\). Inserting \(B=\Gamma/\sqrt3\) in \(L'\) gives a magnitude \(3\sqrt3/(8\pi\Gamma^2)\), so the peak-to-peak height for unit area is

\[
H=\frac{3\sqrt3}{4\pi\Gamma^2}.
\tag{5}
\]

The procedure for each spectrum is:

1. Subtract the linear drift, determined from a separate sweep without the sample.
2. Estimate \(\Gamma=(\sqrt3/2)\Delta B_{pp}\) and the centre from the two extrema.
3. Refine both by a least-squares fit of a Lorentzian derivative plus a constant.
4. Subtract the mean of the data and integrate twice by the trapezoidal rule to obtain \(D\).
5. Compute \(F\) from (4) with the fitted width and centre, and form \(D/F\).

With a reference sample of \(N_{\rm ref}\) spins, the count is

\[
N=N_{\rm ref}\,\frac{D_s/F_s}{D_{\rm ref}/F_{\rm ref}} .
\tag{6}
\]

This assumes equal \(g\) factor, spin, temperature, cavity filling, gain, microwave power and modulation, with both lines unsaturated. Without the corrections the count is wrong by the factor \(F_s/F_{\rm ref}\). The full loss \(1-F_s\) appears when the reference loses almost nothing. If both centred lines are swept over the same number of their own half-widths, the loss cancels.

## Error analysis

**Width.** Differentiating (1),

\[
\frac{dF}{dr}=\frac2\pi\left[\frac{1}{1+r^2}-\frac{1-r^2}{(1+r^2)^2}\right]
=\frac{4r^2}{\pi(1+r^2)^2},
\qquad
q\equiv\frac{d\ln F}{d\ln r}=\frac{4r^3}{\pi(1+r^2)^2F}.
\]

At fixed \(W\), an overestimate of \(\Gamma\) lowers \(r\) and \(F\) and so raises the count: \(\delta N/N\simeq q\,\delta\Gamma/\Gamma\). At \(r=10\), \(q=0.143\), so a width 10% too large raises the count by about 1.4%. For \(r\ll1\), \(q\) tends to 3 and this protection is lost.

**Noise.** Let each point carry independent noise of standard deviation \(\sigma\), at field spacing \(h\). The discrete form of (3) is \(D\simeq-h\sum_i B_i y_i\), hence

\[
\mathrm{var}\,D=\sigma^2h^2\sum_i B_i^2
\simeq\sigma^2h\int_{-W}^{W}B^2\,dB
=\frac{2\sigma^2hW^3}{3}.
\tag{7}
\]

Without mean subtraction the weight is \(W-B\), whose squared integral is \(8W^3/3\). The variance is four times larger and the standard deviation twice as large. Simulated noise gives a ratio of 1.97. Doubling the sweep at fixed \(h\) and \(\sigma\) should raise the standard deviation by \(2^{3/2}=2.83\), and the simulation gives 2.83.

This is the price of avoiding the correction by sweeping further. A loss of 1% needs \(r=127\), which at fixed \(\Gamma\), \(h\) and \(\sigma\) multiplies the noise of \(D\) by \((12.7)^{3/2}\approx45\) relative to \(r=10\).

**Baseline.** An uncorrected offset of 1% of the peak-to-peak height adds \(2(0.01H)W^2\), which at \(r=10\) is 83% of the true area. Mean subtraction removes it. A linear drift \(y=\kappa B\) survives: by (3) it contributes \(-2\kappa W^3/3\). If the drift across the sweep is a fraction \(e\) of the peak-to-peak height, then \(\kappa=eH/(2W)\), and the magnitude of the error relative to the true area is

\[
\frac{eHW^2}{3}=\frac{\sqrt3}{4\pi}\,e\,r^2 .
\tag{8}
\]

For \(e=1\%\) and \(r=10\) this is 13.8%, larger than the truncation loss.

It is tempting to add a slope to the fit and subtract it. At the least-squares minimum, the residual \(\rho(B)\) is then orthogonal to the fitted slope function, so \(\int B\rho\,dB=0\). By (3), the double integral of the residual vanishes. What remains after removing the fitted slope is the double integral of the fitted Lorentzian, and dividing it by \(F\) returns the fitted area. The integration then adds no information to the fit. This is why step 1 takes the drift from a separate sweep, which helps only as far as the drift is reproducible. The separate sweep also brings its own noise. Its fitted slope \(\sum_i B_iy_i/\sum_i B_i^2\), multiplied by \(2W^3/3\), has the variance (7), so an equally noisy blank sweep raises the standard deviation of \(D\) by \(\sqrt2\) unless it is averaged longer. The example below contains no drift and omits step 1; with such a blank sweep its predicted scatter would rise from 0.061 to about 0.086.

## Worked example: dangling bonds at a Si/SiO2 interface

The example imitates \(P_b\) centres, the silicon dangling bonds at a (111) Si/SiO2 interface, with the field along the interface normal. The density is \(5.0\times10^{12}\ \mathrm{cm^{-2}}\) on an area of 1 cm², and the half-width is 0.13 mT. The sweep is \(\pm1.3\) mT with 2001 points, so \(h=0.0013\) mT. The reference has \(1.0\times10^{14}\) spins and a half-width of 0.05 mT, and is swept over the same range. Both synthetic spectra contain a constant offset and the same noise, set to 1/100 of the peak-to-peak height of the sample line.

The sample has \(r=10\) and \(F_s=0.87352\). The reference has \(r=26\) and \(F_{\rm ref}=0.95108\). Without noise, the uncorrected result is

\[
5.0\times\frac{0.87352}{0.95108}=4.59
\quad(10^{12}\ \mathrm{cm^{-2}}),
\]

which is 8.2% low. The error is smaller than 12.6% because the reference loses area too.

In one noisy run the double integrals are 4.324 and 95.20, in units of \(10^{12}\) spins. The uncorrected density is \(100\times4.324/95.20=4.542\), and the corrected density is

\[
4.542\times\frac{0.9511}{0.8735}\approx4.95
\quad(10^{12}\ \mathrm{cm^{-2}}).
\]

The remaining difference from 5.0 is within the scatter. To predict that scatter, equation (5) gives \(H=24.5\ \mathrm{mT^{-2}}\) for unit area, so \(\sigma=5.0\times24.5/100=1.22\) in the units used here. Then

\[
\frac{\sigma}{F_s}\sqrt{\frac{2hW^3}{3}}
=\frac{1.22}{0.874}\sqrt{\frac{2(0.0013)(1.3)^3}{3}}
\approx0.061 .
\]

Over 200 runs the corrected density has mean 5.002 and standard deviation 0.063, while the uncorrected mean is 4.594. The correction removes the bias to within the statistical error of the mean, \(0.063/\sqrt{200}\approx0.004\).

The area from the Lorentzian fit scatters by only 0.014, less than a quarter as much. For a line known to be Lorentzian, the fit is the better estimator. The balance changes when the shape is uncertain. Convolving the line with a Gaussian of standard deviation 0.03 mT, at fixed Lorentzian half-width, gives these noise-free errors relative to the true area:

| Estimate | Error |
|---|---:|
| Double integral, uncorrected | −12.7% |
| Double integral, corrected | +1.4% |
| Area of Lorentzian fit | +6.8% |
| Corrected integral, slope also fitted | +7.1% |

The uncorrected loss hardly changes. The fitted half-width rises to 0.1425 mT, 9.6% above the Lorentzian value, and the sensitivity \(q\) turns this into \(0.143\times9.6\%\approx1.4\%\), the error found. The last row shows the cost of fitting the slope: the corrected integral inherits the shape error of the fit. The table holds for mild Gaussian broadening, which leaves the Lorentzian tails in place. When the Gaussian part dominates, the correction restores area that was never lost. For a standard deviation of 0.10 mT and a Lorentzian half-width of 0.05 mT, the errors are −5% uncorrected and +13% corrected; for a pure Gaussian of standard deviation 0.11 mT they are 0% and +17%.

## Reading the numbers for a real interface

The density and width are rough typical values for an oxidized (111) surface whose dangling bonds have not been passivated with hydrogen. Passivation can lower the density by orders of magnitude. At the noise level of the example, the scatter of about \(0.06\times10^{12}\ \mathrm{cm^{-2}}\) could then exceed the doubly integrated signal, and averaging would help, as would a narrower sweep down to about \(r=3\), where the scatter falls to 0.018 at the same \(h\) and \(\sigma\); near \(r=1\) and below it rises again.

Real \(P_b\) spectra also break the assumption of a single isolated line. A rough 5% of silicon nuclei are \(^{29}\)Si, which carries a nuclear spin. When the dangling-bond atom itself is \(^{29}\)Si, its line splits into a doublet at roughly \(\pm7.5\) mT, outside the sweep, and the count falls by 5.0%. Weaker doublets at roughly \(\pm0.75\) mT, from three neighbouring atoms, lie inside the sweep but nearer its edges. Applying the centred correction to them lowers the count by a further 2.4%, with the half-width held at 0.13 mT and each affected spin treated as a single doublet. Spins with two \(^{29}\)Si neighbours also have lines near \(\pm1.5\) mT, just outside the sweep, and including them raises this loss to about 3%. Together these losses exceed the noise of the example. The first can be repaired by dividing by the fraction of spins without the strong splitting, about 0.95.

Other effects, each sized for the values stated:

- A peak-to-peak modulation of 0.05 mT changes the corrected area by 0.3%, after normalization to the modulation amplitude.
- Saturation changes the absorption from \(1/(1+x^2)\) to \(1/(1+x^2+s)\), with \(x=B/\Gamma\), and its area by the factor \(1/\sqrt{1+s}\). For \(s=0.05\) the loss is 2.4% if the reference is unsaturated.
- A sample at 303 K compared with a reference at 300 K is undercounted by 1.0%, through its lower spin polarization.
- The dipolar field of a neighbouring spin at a distance \(n^{-1/2}=4.5\) nm, where \(n\) is the density, is about 0.01 mT, or 8% of the half-width. If the spins are placed at random, the mean distance to the nearest neighbour is half of this and the field there is eight times larger, about 0.08 mT, so dipolar broadening need not be small. Such broadening is not Lorentzian. In a plane, the share of spins shifted by more than \(b\) by a close neighbour falls as \(b^{-2/3}\), so the tail falls as \(B^{-5/3}\), more slowly than the correction assumes. For static dipoles placed at random at this density, roughly a tenth of the spins have a neighbour close enough to shift them outside the sweep, so the corrected count can be appreciably low. The size of the error depends on the actual placement of the spins and on where the close-pair lines fall relative to the sweep edge.

Linear drift also needs tight control. At \(r=10\), a residual drift of 0.1% of the peak-to-peak height across the sweep changes the double integral by 1.4% of the true area, by equation (8), and the corrected count by about 1.6% after division by \(F\).

## Table of computed values

```
Kept fraction at r=10: 0.87352
Loss at r=10: 12.648 %
Part from outer tails: 6.345 %
Part from edge rectangle: 6.303 %
Loss / naive tail estimate: 1.993
Leading estimate 4/(pi r): 12.732 %
Next expansion coefficient (r=50): -0.6664
Rectangle/tails, tail power 2: 0.9999
Rectangle/tails, tail power 4: 2.9998
Loss, window +-10 peak-to-peak widths: 10.97 %
Loss, window +-10 half peak-to-peak widths: 21.62 %
r for 1 % loss: 127.3
Sensitivity dlnF/dlnr at r=10: 0.1429
Half-widths sample, reference: 0.13, 0.05 mT
Sweep: +-1.3 mT, 2001 points, spacing 0.0013 mT
True spins sample, reference: 5.0, 100.0 x1e12
Kept fractions sample, reference: 0.87352, 0.95108
Peak-to-peak signal / noise sd, sample: 100
One run, double integrals: 4.3240, 95.2045 x1e12
One run, fitted half-widths: 0.1301, 0.0500 mT
One run, uncorrected density: 4.542 x1e12 cm^-2
One run, corrected density: 4.946 x1e12 cm^-2
Noise-free uncorrected density: 4.592 x1e12 cm^-2
Mean of 200 runs, uncorrected: 4.594 x1e12 cm^-2
Mean of 200 runs, corrected: 5.002 x1e12 cm^-2
Scatter sd, corrected: 0.0627 x1e12 cm^-2
Scatter sd, predicted: 0.0611 x1e12 cm^-2
Scatter sd, Lorentzian fit area: 0.0144 x1e12 cm^-2
Noise sd ratio, without/with mean subtraction: 1.970
Noise sd ratio, doubled sweep: 2.833
Errors below are in % of the true area unless noted
1 % offset, mean not subtracted: 82.7 %
1 % linear drift, magnitude: 13.78 %
Gaussian broadening sd: 0.030 mT
Voigt: fitted half-width: 0.1425 mT
Voigt: uncorrected error: -12.66 %
Voigt: corrected error: 1.38 %
Voigt: Lorentzian fit area error: 6.77 %
Voigt: corrected error, slope also fitted: 7.14 %
Modulation 0.05 mT pp: corrected error 0.26 %
Rough Si-29 abundance: 5 %; half splittings 7.5, 0.75 mT
Strong Si-29 doublet, count error: -5.0 %
Weak Si-29 doublets, count error: -2.4 %
Saturation parameter 0.05: area error -2.41 %
Sample at 303 K, reference 300 K: -0.99 %
Dipolar field at mean spacing: 0.0104 mT
```
